# Why titanium silicide bridges oxide spacers more readily than nickel silicide

**Question.** A transistor has a polysilicon gate and, beside it, silicon source and drain regions. An oxide spacer separates them. A metal film is deposited over everything and heated so that silicide forms where metal touches silicon. The unreacted metal is then etched away. With titanium, silicide sometimes also covers the spacer and shorts the gate to the source or drain. With nickel this is much less common. Both metals lie on the same oxide, and both react readily with silicon. What makes the difference?

**Answer.**

## Where a new piece of silicide forms

Once a thin silicide layer exists, silicon and metal no longer touch. For growth to continue, atoms of at least one element must cross the silicide. An atom that crosses can make new compound when it meets the other element, and this fixes the place of growth:

- Silicon that crosses meets metal, so new silicide forms at the silicide/metal contact.
- Metal that crosses meets silicon, so new silicide forms at the silicide/silicon contact.

On a flat wafer both routes give a layer between silicon and metal, and the final thickness does not reveal which element moved. At a spacer edge the two contacts lie in different places. The silicide/silicon contact stays with the silicon region, while the silicide/metal contact can lie on the oxide.

In titanium disilicide, TiSi$_2$, silicon is the dominant moving species. It leaves the silicon region, runs through the silicide and converts titanium lying on the spacer. The silicide front advances over the oxide, and fronts from the gate and from the source or drain can meet.

In the nickel silicides Ni$_2$Si and NiSi, nickel is the dominant moving species. Nickel on the spacer travels towards the silicon and reacts there. The spacer loses metal instead of gaining silicide.

Which element moves faster is taken here from experiment; it is not derived. What can be derived is how strongly that fact controls bridging.

## The two fluxes

Let the compound be M$_a$Si$_b$, with $n$ formula units per volume. Consider one layer of length $L$ between silicon and metal. Growth is assumed to be limited by diffusion, with local equilibrium at both contacts. The oxide is inert.

Measure the chemical potentials $\mu_S$ of silicon and $\mu_M$ of metal from the pure elements. Let $G>0$ be the free energy released when one formula unit forms. For a compound of nearly fixed composition,

$$a\mu_M+b\mu_S=-G \tag{1}$$

at both contacts, where local equilibrium holds. At the silicon contact $\mu_S=0$, so (1) gives $\mu_M=-G/a$. At the metal contact $\mu_M=0$, so $\mu_S=-G/b$. Silicon therefore falls through a potential drop $G/b$ on its way to the metal, and metal falls through $G/a$ on its way to the silicon.

The size of the flux of species $i$, in atoms per area and time, is

$$J_i=\frac{c_iD_i}{kT}\left|\frac{d\mu_i}{dx}\right|,$$

where $c_i$ is its concentration and $D_i$ its diffusivity in the compound. If growth is slow enough for the flux to be nearly uniform across the layer, integration over $L$ replaces the gradient by the total drop divided by $L$. Should $D_i$ vary through the layer, its mean over $\mu_i$ takes its place, provided that each flux stays uniform, so that no compound forms inside the layer. With $c_S=bn$ and $c_M=an$,

$$J_S=\frac{bnD_S}{kT}\,\frac{G/b}{L}=\frac{nD_SG}{kTL},\qquad
J_M=\frac{anD_M}{kT}\,\frac{G/a}{L}=\frac{nD_MG}{kTL}. \tag{2}$$

The stoichiometric numbers cancel: a more abundant element has more atoms to carry but a smaller drop per atom.

## The share formed at the metal side

One formula unit needs $b$ silicon atoms. The silicon flux thus makes $J_S/b$ units per area and time at the metal side. The metal flux makes $J_M/a$ units at the silicon side. Each unit adds a volume $1/n$, so the layer grows as

$$\frac{dL}{dt}=\frac1n\left(\frac{J_S}{b}+\frac{J_M}{a}\right)=\frac KL,\qquad
K=\frac{G}{kT}\left(\frac{D_S}{b}+\frac{D_M}{a}\right). \tag{3}$$

Multiplying by $L$ and integrating from zero thickness gives $L^2=2Kt$.

The share of new compound made at the metal side is

$$f=\frac{J_S/b}{J_S/b+J_M/a}=\frac{D_S/b}{D_S/b+D_M/a}
=\frac{aD_S}{aD_S+bD_M}. \tag{4}$$

The last step multiplies numerator and denominator by $ab$. If only silicon moves, $f=1$; if only metal moves, $f=0$. The driving force $G$ and the temperature cancel from (4), except through the diffusivities. At given diffusivities a larger $G$ speeds growth at both contacts in the same ratio, so it does not change the share made at the metal side.

Equations (3) and (4) were tested against a numerical model of atoms hopping along a row of cells, each cell being one formula unit. The model follows the average number of mobile atoms in each cell. Cells could be added only at the two ends of the row, each time enough atoms had arrived there. For MSi$_2$ with $G=2kT$, and with 0.06 mobile silicon atoms and 0.002 mobile metal atoms per cell at their sources, growth from 3 to 30 cells gave $f=0.915$. Equation (4) gives 0.916. The measured $K$ was 1.5 % below (3).

## How far the front gets on the oxide

Now let the metal film continue from the silicon region onto a spacer of width $2s$. Silicide can start from both edges, so each front has to cover the distance $s$. Let $X$ be the length of silicide on the oxide and $Y$ the length grown into the silicon, so that $L=X+Y$. Take the same silicide thickness along the whole path, and suppose for the moment that metal is never short.

Silicon arriving at the front converts the metal film in place, and the film swells upward. The added silicide volume per area of front is $J_S/(bn)$ per unit time, hence

$$\frac{dX}{dt}=\frac{J_S}{bn}=f\,\frac KL=f\,\frac{dL}{dt}.$$

Since $f$ is constant, integration gives

$$X=fL=f\sqrt{2Kt}. \tag{5}$$

The fronts meet when $X=s$. Squaring (5) and solving for the time,

$$t_b=\frac{s^2}{2f^2K}. \tag{6}$$

The share enters squared because a small $f$ does two things. Little of the growth happens on the oxide, and the rest lengthens the path that silicon must cross.

A comparison with flat silicon is useful. A film that ends as silicide of thickness $H$ needs $t_v=H^2/(2K)$ to convert there. Dividing,

$$\frac{t_b}{t_v}=\left(\frac{s}{fH}\right)^2. \tag{7}$$

When silicon is the mover, bridging competes with the wanted reaction as soon as half the spacer width is comparable with the silicide thickness. This assumes that diffusion along the spacer is as fast as diffusion through the layer on flat silicon.

## When the metal on the spacer runs out

Equation (5) can overstate the amount of silicide that a metal-moving compound leaves on the spacer, because the metal that leaves the spacer is not replaced without limit. In the opposite limit, the sole supply is the film on the half-spacer itself.

While the front binds $aJ_S/b$ metal atoms per area and time, $J_M$ metal atoms leave through the silicide. For each metal atom bound on the spacer, the number leaving is

$$\rho=\frac{J_M}{aJ_S/b}=\frac{bD_M}{aD_S}=\frac{1-f}{f}. \tag{8}$$

Suppose that the remaining metal keeps itself level, with thickness $h$ when the front is at $x$. Its volume per unit width is $h(s-x)$. An advance $dx$ binds $h\,dx$ and sends away $\rho h\,dx$:

$$d[h(s-x)]=-(1+\rho)h\,dx.$$

The left side is $(s-x)\,dh-h\,dx$. The term $-h\,dx$ cancels on both sides, leaving

$$\frac{dh}{h}=-\rho\,\frac{dx}{s-x}
\quad\Longrightarrow\quad
\frac{h}{h_0}=\left(1-\frac xs\right)^{\rho}, \tag{9}$$

where $h_0$ is the deposited thickness. The silicide left at $x$ is thinner than full thickness by the same factor. Integrating (9) from $0$ to $s$ gives $s/(1+\rho)=fs$: a fraction $f$ of the spacer's metal ends as silicide on the spacer, and the rest goes to the silicon.

Three cases show the range. For $\rho\ll1$ the silicide is almost uniform. For $\rho=1$ it is a straight wedge. For $\rho\gg1$ it is a short foot at the spacer edge. Formally, any $\rho>0$ gives zero thickness at the midpoint. For $\rho=0.04$, however, half thickness is reached where $1-x/s=2^{-25}$, a distance far below one atom for a 50 nm half-spacer, so the formal gap has no physical meaning.

If $\rho$ is large and the metal does not level itself, metal can leave the contact faster than new silicide fills the space, so a gap can open between metal and silicide. The front then stops, which also prevents a bridge.

## A titanium film on a 100 nm spacer

Take 30 nm of titanium, a spacer of 100 nm, so $s=50$ nm, and an anneal of 60 s at 900 K. Rough volumes are 0.0177 nm$^3$ per titanium atom and 0.0425 nm$^3$ per TiSi$_2$ unit. The full silicide thickness is

$$H=30\times\frac{0.0425}{0.0177}=72.0\ \text{nm}.$$

With a rough $G=1.4$ eV and $kT=0.07756$ eV, $G/kT=18.05$. The diffusivities are round model values, $D_S=10$ and $D_M=0.2$ nm$^2$/s. With $a=1$ and $b=2$,

$$K=18.05\left(\frac{10}{2}+0.2\right)=93.9\ \text{nm}^2/\text{s},\qquad
f=\frac{10}{10+2\times0.2}=0.962.$$

Equation (6) gives the meeting time

$$t_b=\frac{50^2}{2\times0.962^2\times93.9}=14.4\ \text{s}.$$

Conversion on flat silicon takes $72.0^2/(2\times93.9)=27.6$ s. In this simple model the bridge closes before the wanted reaction is complete. The path corrections made below remove this lead: they give about 38 s for the bridge, against 35 s for flat silicon with the same reaction length. Over 60 s the front could travel 102 nm, twice what is needed. Equation (9) with $\rho=0.04$ leaves 61.6 nm of silicide even at 49 nm from the edge, one nanometre short of the midpoint.

Now change the mover. The comparison is a model monosilicide, $a=b=1$, whose metal moves fifty times faster than its silicon. It represents the class to which nickel belongs, but it is not a calculation for nickel. The temperature, $G$, $K$ and silicide thickness are held fixed. This requires $D_M=5.10$ and $D_S=0.102$ nm$^2$/s, and (4) gives

$$f=\frac{0.102}{0.102+5.10}=0.0196.$$

On flat silicon this film grows just as fast as the titanium one. On the spacer, (6) formally gives 34,600 s, or 9.6 h, about 2400 times longer. That figure includes 2.5 µm of silicide grown into the silicon, which lengthens the path of the silicon atoms and which no thin film could supply. If growth into the silicon stopped at 72 nm, the time would be about 2600 s, still some 180 times longer than for titanium. In either case each front has gone only about 2 nm after 60 s, so nearly all of the spacer is still free of silicide.

This estimate presumes unlimited metal. If the spacer's own film is the only supply, the front can run farther, but the silicide behind it becomes extremely thin: $\rho=50$, and (9) allows 36 % of full thickness at 1 nm and 0.5 % at 5 nm, however long the anneal. At such distances a continuous film is a crude picture. Formally its front could even come close to the midpoint within 60 s, but with a thickness far below one atom. With unlimited metal the front is too slow, and with limited metal the silicide is too thin. Neither limit gives a bridge during the 60 s anneal.

## What the simple estimate leaves out

**The corner.** Silicon enters the silicide mostly from below, not through an upright face at the spacer edge. It must turn a corner, and this adds an effective length $\ell_c$ to its path.

To find $\ell_c$, let the silicide fill the strip $0<y<H$. It touches silicon at $y=0$, $x<0$, and oxide at $y=0$, $x>0$. In steady flow the potential obeys Laplace's equation. With $\zeta=e^{\pi(x+iy)/H}$, a solution is

$$U=\operatorname{Re}\,\operatorname{arccosh}(2\zeta-1).$$

On the silicon contact $0<\zeta<1$, so the arccosh is imaginary and $U=0$. On the oxide and on the top face its imaginary part is constant, so no flux crosses them. Far along the strip, $\operatorname{arccosh}u\approx\ln2u$ gives

$$U\approx\operatorname{Re}\ln4\zeta=\frac{\pi}{H}\left(x+\frac{2\ln2}{\pi}H\right).$$

Thus $\ell_c=(2\ln2/\pi)H=0.441H$, or 31.8 nm here if the full thickness is used from the start. The closed top face means that the metal above the silicon region is treated as already converted. While some of it remains, it also takes up silicon and delays the front on the oxide.

**The interface reaction.** The reactions at the contacts are not instantaneous. If their rates are proportional to the potential drops across the contacts, they act like a further, constant length of silicide. Assume 10 nm for it, and assume that it slows both species in the same ratio. A reaction whose rate levels off at drops of many $kT$ would cause a longer delay. With a total extra length $\ell$, equation (3) becomes $dL/dt=K/(L+\ell)$, and hence

$$L^2+2\ell L=2Kt.$$

The fronts meet at $L=s/f=52$ nm. With $\ell=41.8$ nm,

$$t_b=\frac{52^2+2\times41.8\times52}{2\times93.9}\approx38\ \text{s}.$$

The corner alone gives 32 s, and the reaction length alone gives 20 s. The first estimate of 14 s was therefore too short by a factor of at least 2.6. Metal still reacting above the silicon region adds a further delay, whose size depends on the interface reaction. With the 10 nm reaction length placed at the silicon contact, a two-dimensional treatment of the same strip gives roughly 13 s, so the fronts first touch, along the oxide surface, near 50 s. Without a reaction length the delay would be only about 3 s. Under these assumptions the fronts still touch within the 60 s anneal, with a margin of only about 10 s, and the bridge reaches its full thickness only after about 65 s.

**Temperature.** For a rough activation energy of 2 eV for $K$, cooling by 25 K slows growth by a factor of 2.1. The corrected meeting time of 38 s, which leaves out the delay from metal above the silicon region, becomes about 78 s, and the bridge no longer closes in 60 s. Heating by 25 K shortens it to 19 s. The wanted reaction changes by the same factor if the reaction length stays fixed: after cooling it needs about 74 s, so at 60 s the silicide on flat silicon has reached only about 64 of its 72 nm. For these parameters the titanium result depends on modest changes in the anneal, which is why the statement is that titanium silicide *can* bridge.

**Nitrogen.** In a nitrogen anneal, titanium is also converted to nitride from above, and that titanium is lost to the silicide. To use up 30 nm before the fronts meet, nitridation must consume roughly 0.8 nm/s on average, if the corrected time of 38 s is kept. This is only a guide, because thinning the film also changes the meeting time. Slower nitridation would thin the bridge without necessarily preventing it.

**The oxide.** Titanium can reduce silicon dioxide, so the spacer is not strictly inert. Could the oxide supply the silicon for the bridge? At two silicon atoms per titanium atom, and a rough 0.045 nm$^3$ of oxide per silicon atom, a full-thickness bridge would need

$$\frac{30}{0.0177}\times2\times0.045=153\ \text{nm}$$

of oxide, more than the width of the spacer. This makes the oxide an implausible main source for a thick bridge. It does not exclude a thin reaction layer.

## The model beside real devices

A titanium film of a few tens of nanometres, a spacer of order 100 nm and a first anneal near 900 K for some tens of seconds are in the regime of real titanium silicide processes. The diffusivities were chosen to give a reaction of that duration, so the times are estimates and not predictions for a particular process. Real titanium films pass through more than one silicide structure, and grain boundaries can carry much of the flux. Silicides richer in titanium can also form between TiSi$_2$ and the metal, which lowers the driving force across the TiSi$_2$. The model puts all this into one pair of diffusivities. Of the two path corrections made above, the corner matters more: alone it takes the meeting time from 14 to 32 s, whereas the assumed reaction length alone takes it to 20 s.

The usual remedy for titanium limits how far the front can get. A first anneal is kept cool and short, often in nitrogen; the unreacted metal and nitride are etched away; a hotter second anneal then improves the silicide. Once the metal is gone from the spacer, silicon arriving there has nothing to convert. This works if the first anneal ends before a bridge closes and if the etch removes the remaining metal. In this model cooling alone does not favour the wanted reaction over the bridge as long as $f$ and the extra lengths do not change with temperature, because both times then scale as $1/K$. An anneal short or cool enough to prevent a bridge may therefore also leave some metal on the silicon unconverted.

For nickel, 900 K is hotter than a typical first anneal, and films are often thinner than 30 nm. The comparison used equal conditions to isolate the mover, not to imitate a nickel process. The factor of fifty between the diffusivities is likewise an assumption. By (6), the meeting time depends strongly on it. With $K$ and the titanium values kept fixed, however, the model monosilicide bridges more slowly whenever its metal moves faster than its silicon, since then $f<1/2$.

Nickel's mobility has its own cost. Metal arriving from the spacer adds to the silicide at the edge of the silicon region, where it can make the layer too thick or let it grow beneath the spacer. Nor is nickel immune to shorts: metal left by an incomplete etch can conduct, and conditions that make silicon mobile would raise $f$. This is why nickel silicide *usually*, and not invariably, leaves the spacer clear. The inputs and most of the values used here are collected in the numerical output below.

## Computed values

```
HOPPING TEST (f = share made at metal side)
silicon moves, MSi2: f hop 0.9150, formula 0.9164, K ratio 0.985
metal moves, MSi: f hop 0.0634, formula 0.0625, K ratio 0.989
both move, M2Si: f hop 0.5238, formula 0.5225, K ratio 0.992
INPUT
temperature 900 K, kT 0.07756 eV
G per formula unit 1.4 eV, G/kT 18.05
volumes Ti 0.0177, Si 0.02, TiSi2 0.0425, SiO2 0.045 nm^3
Ti film 30 nm, spacer 100 nm, anneal 60 s
TiSi2 film: D_S 10.00, D_M 0.20 nm^2/s
metal-moving film: D_S 0.1020, D_M 5.098 nm^2/s
GROWTH ON SILICON
full TiSi2 thickness 72.0 nm, silicon used 67.8 nm
growth constant K, both films 93.87 nm^2/s
time to convert film on silicon 27.6 s
diffusion length L after anneal 106.1 nm
ON THE SPACER
share f: TiSi2 0.9615, metal-moving 0.0196
leaving ratio rho: TiSi2 0.040, metal-moving 50.00
reach f*L, unlimited metal: TiSi2 102.1 nm, metal-moving 2.08 nm
meeting time TiSi2: formula 14.40 s, integrated 14.40 s
meeting time metal-moving: formula 34637 s, integrated 34635 s
metal-moving meeting time 9.62 h
ratio of meeting times 2405
TiSi2 thickness left at 25 nm: 97.3 % = 70.1 nm
TiSi2 thickness left at 49 nm: 85.5 % = 61.6 nm
metal-moving thickness left at 1 nm: 36.42 %
metal-moving thickness left at 5 nm: 0.52 %
NEGLECTED EFFECTS, TiSi2
corner path / thickness: numeric 0.4412, formula 0.4413
corner path 31.8 nm, meeting time with it 32.0 s
reaction length 10 nm, meeting time with it 19.9 s
meeting time with both 37.6 s
activation energy assumed 2.0 eV
at 875 K: time factor 2.09, meeting time with both 78.5 s
at 925 K: time factor 0.50, meeting time with both 18.7 s
nitridation rate to use up Ti first: 2.08 nm/s (simple model), 0.80 nm/s (with both)
oxide to be reduced if it supplied the silicon 153 nm
```
